# Interface-Charge Scattering of Inversion Electrons in a Silicon-Carbide Channel

Q. A charge at the oxide interface scatters a channel electron. Why not take the Coulomb potential, divide by a permittivity and be done?

A. Because two media share the field, so it is not obvious which permittivity to use. Let the semiconductor, $\kappa_s$, fill $z>0$ and the oxide, $\kappa_{ox}$, fill $z<0$. I use Hartree atomic units: $\hbar$, the electron mass $m_e$ and the elementary charge are one, and two unit charges in vacuum have energy $1/r$. I take the fixed charge negative, so its energy with an electron is positive. For an in-plane Fourier component $q$ the energy $\phi$ obeys

$$\partial_z(\kappa\,\partial_z\phi)-\kappa q^2\phi=-4\pi\,\delta(z-z').$$

In a uniform medium $\phi=Ce^{-q|z-z'|}$. The slope jumps by $-2qC$, so $2q\kappa C=4\pi$ and $C=2\pi/(\kappa q)$.

Now put the charge in the oxide at $z'=-d$. In units of $2\pi/(\kappa_{ox}q)$ the solution is $e^{-q|z+d|}+Re^{q(z-d)}$ in the oxide and $Te^{-q(z+d)}$ in the semiconductor. Continuity of $\phi$ and of $\kappa\,\partial_z\phi$ at $z=0$ gives

$$1+R=T,\qquad \kappa_{ox}(1-R)=\kappa_sT .$$

Eliminating $R$ gives $T=\kappa_{ox}/\bar\kappa$ with $\bar\kappa=(\kappa_s+\kappa_{ox})/2$. In the channel, therefore,

$$\phi=\frac{2\pi}{\bar\kappa q}\,e^{-q(z+d)} .$$

The mean permittivity appears, and $d\to0$ gives a charge at the interface.

Q. Then the image is just a change of $\kappa$. Why give it a separate name?

A. It also changes how channel electrons repel one another, and that repulsion does the screening. For a source at $z'>0$ write $(2\pi/\kappa_sq)[e^{-q|z-z'|}+Se^{-q(z+z')}]$ in the semiconductor and $(2\pi/\kappa_sq)T'e^{q(z-z')}$ in the oxide. The same two conditions give $1+S=T'$ and $\kappa_s(1-S)=\kappa_{ox}T'$, hence

$$S=\frac{\kappa_s-\kappa_{ox}}{\kappa_s+\kappa_{ox}} .$$

Under a low-permittivity oxide $S>0$: the image has the electron's own sign and strengthens the repulsion.

Q. Your electrons still need a position. How thick is the channel?

A. Assume one occupied subband with the trial density $\zeta^2=(b^3/2)z^2e^{-bz}$, zero at the oxide, with mean distance $\langle z\rangle=3/b$. The parameter $b$ follows from minimizing the energy per electron.

For normal mass $m_z$ the kinetic energy is $\frac{1}{2m_z}\int\zeta'^2dz$. Since $\zeta'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}$,

$$\int\zeta'^2dz=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4}.$$

The depletion charge $N_{dep}$ is taken to extend far beyond the channel. Its field $4\pi N_{dep}/\kappa_s$ contributes $12\pi N_{dep}/(\kappa_sb)$.

The inversion electrons, of density $N_s$, produce at $z$ the field of those lying deeper. With $x=bz$ the deeper fraction is $e^{-x}(1+x+x^2/2)$. The mean potential energy is $4\pi N_s/\kappa_s$ times

$$\frac1b\int_0^\infty e^{-2x}\left(1+2x+2x^2+x^3+\frac{x^4}{4}\right)dx=\frac{33}{16b}.$$

Half of it counts, because each pair must be counted once. So

$$\mathcal E(b)=\frac{b^2}{8m_z}+\frac{12\pi}{\kappa_sb}\left(N_{dep}+\frac{11}{32}N_s\right),$$

and $d\mathcal E/db=0$ gives

$$b^3=\frac{48\pi m_z}{\kappa_s}\left(N_{dep}+\frac{11}{32}N_s\right).$$

Q. How does that thickness enter the scattering?

A. Through two averages. The external potential carries

$$P=\int\zeta^2e^{-qz}dz=\frac{b^3}{2}\,\frac{2}{(b+q)^3}=\left(\frac{b}{b+q}\right)^3 .$$

The direct electron repulsion carries the double average $F_b$ of $e^{-q|z-z'|}$. Take twice the region $z>z'$, set $s=z-z'$ and $c=b+q$. The $s$ integral of $(z'+s)^2e^{-cs}$ is $z'^2/c+2z'/c^2+2/c^3$, so

$$F_b=\frac{b^6}{2}\int_0^\infty z'^2e^{-2bz'}\left(\frac{z'^2}{c}+\frac{2z'}{c^2}+\frac{2}{c^3}\right)dz'
=\frac{b^6}{2}\left(\frac{3}{4b^5c}+\frac{3}{4b^4c^2}+\frac{1}{2b^3c^3}\right).$$

Over a common denominator this is $b(3c^2+3bc+2b^2)/(8c^3)$, or

$$F_b=\frac{b(8b^2+9bq+3q^2)}{8(b+q)^3}.$$

The image term factorizes into $SP^2$. The whole repulsion is $(2\pi/\bar\kappa q)F$, with

$$F=\frac{\bar\kappa}{\kappa_s}(F_b+SP^2)=\frac{\kappa_s+\kappa_{ox}}{2\kappa_s}F_b+\frac{\kappa_s-\kappa_{ox}}{2\kappa_s}P^2 .$$

At $q\to0$ both $P$ and $F$ tend to one: a long wave does not resolve the thickness.

Q. For screening you will now quote the zero-temperature screening length, I suppose.

A. That would be wrong for a dilute channel at room temperature. Let $g$ be the spin times valley degeneracy, $m$ the in-plane mass, $f$ the Fermi function and $\mu_c$ the chemical potential. An energy $U$ induces the density $-\Pi U$. Static first-order perturbation theory gives

$$\Pi=g\,\mathrm{PV}\!\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f(\mathbf k)-f(\mathbf k+\mathbf q)}{E(\mathbf k+\mathbf q)-E(\mathbf k)},\qquad E(\mathbf k+\mathbf q)-E(\mathbf k)=\frac{q^2+2kq\cos\varphi}{2m}.$$

Relabelling $\mathbf k\to-\mathbf k-\mathbf q$ in the term with $f(\mathbf k+\mathbf q)$ makes it equal to the first, so

$$\Pi=2g\,\mathrm{PV}\!\int\!\frac{d^2k}{(2\pi)^2}\,\frac{2m\,f(k)}{q^2+2kq\cos\varphi}.$$

With $u=\tan(\varphi/2)$ the angular integral is $\int2\,du/[(A+B)+(A-B)u^2]$, where $A=q^2$ and $B=2kq$. For $A>B$ it equals $2\pi/\sqrt{A^2-B^2}$. For $A<B$ its antiderivative is a logarithm that vanishes at both ends, and the principal value is zero. Hence

$$\Pi=\frac{2gm}{\pi}\int_0^{q/2}\frac{k\,f\,dk}{q\sqrt{q^2-4k^2}} .$$

Put $t=\sqrt{1-4k^2/q^2}$, so that $k\,dk=-q^2t\,dt/4$:

$$\Pi=D_0\int_0^1 f\!\left(\frac{q^2(1-t^2)}{8m}\right)dt,\qquad D_0=\frac{gm}{2\pi}.$$

The argument of $f$ is an energy. At $q\to0$ this is $D_0f(0)$. Since $N_s=D_0k_BT\ln(1+e^{\mu_c/k_BT})$,

$$\frac{\Pi(0)}{D_0}=1-e^{-N_s/(D_0k_BT)} .$$

Q. The induced electrons also feel each other. Where does the feedback stop?

A. It closes on itself, because within one subband the induced density always has the shape $\zeta^2$:

$$U=\frac{2\pi}{\bar\kappa q}Pe^{-qd}-\frac{2\pi}{\bar\kappa q}F\Pi U
\quad\Rightarrow\quad
U(q)=\frac{2\pi P\,e^{-qd}}{\bar\kappa q+2\pi F\Pi}.$$

The dielectric function is $\varepsilon=1+2\pi F\Pi/(\bar\kappa q)$. As $q\to0$, $U\to1/\Pi(0)$: in this linear theory the long-wave limit forgets the permittivities, the thickness and the depth. At large $q$ the factor $P\sim(b/q)^3$ cuts the scattering off.

Q. How does a potential become a mobility? Many charges could interfere.

A. I assume $N$ charges per area at uncorrelated positions. For $q\ne0$ the cross terms then average to zero and $N U^2$ remains. In the Born approximation the transition rate is $2\pi NU^2\delta(E-E')$, and the sign of the charge drops out.

In an electric field $\mathcal F$ along $x$ the linearized Boltzmann equation is

$$-\mathcal F v_xf'(E)=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\delta f_{\mathbf k}-\delta f_{\mathbf k'}).$$

Try $\delta f=\mathcal F\tau v_xf'$. Scattering through $\theta$ turns $v_x$ into $v_x\cos\theta$ on average over $\pm\theta$, so the trial works if $1/\tau=\sum W(1-\cos\theta)$. With $d^2k'=m\,dE'd\theta$,

$$\frac1\tau=\frac{Nm}{\pi}\int_0^\pi U^2\!\left(2k\sin\tfrac\theta2\right)(1-\cos\theta)\,d\theta .$$

The current contains $\langle v_x^2\rangle=E/m$, and integration by parts gives $N_s=D_0\int E(-f')dE$. Therefore

$$\mu=\frac{1}{m}\,\frac{\int E\,\tau(E)(-f')\,dE}{\int E(-f')\,dE}.$$

For a thin, unscreened sheet $U=2\pi/(\bar\kappa q)$ and $q^2=2k^2(1-\cos\theta)$. The angle cancels, leaving $1/\tau=2\pi^2Nm/(\bar\kappa^2k^2)=\pi^2N/(\bar\kappa^2E)$. Faster electrons scatter less.

Q. Show me that these factors matter in a real channel.

A. Take the (0001) face of 4H-SiC under SiO$_2$ at 300 K with rough typical values: $\kappa_s=9.7$, $\kappa_{ox}=3.9$, in-plane masses $0.58$ and $0.31$, $m_z=0.33$, three valleys. The isotropic model uses $m=\sqrt{0.58\times0.31}=0.424$. Let $N_s=N=3\times10^{12}$ and $N_{dep}=2\times10^{12}$ cm$^{-2}$, with the charges at the interface.

Then $b=1.43$ nm$^{-1}$ and $3/b=2.09$ nm. The degeneracy energy $N_s/D_0=5.65$ meV is small beside $k_BT=25.85$ meV, so $\Pi(0)/D_0=1-e^{-0.218}=0.196$. The zero-temperature sheet screening wavenumber, 7.07 nm$^{-1}$, drops to 1.39 nm$^{-1}$.

For 90-degree scattering at $E=k_BT$, $q=0.759$ nm$^{-1}$, $P=0.279$, $F=0.357$ and $\Pi/D_0=0.150$. Thus

$$\varepsilon=1+\frac{7.07\times0.150\times0.357}{0.759}=1.50,$$

and $U$ falls from 0.490 to 0.327 eV nm$^2$. The energy average gives $\mu=1.55\times10^4$ atomic units, or 659 cm$^2$/Vs.

With the charges, densities and temperature fixed, the Born mobility in cm$^2$/Vs is:

| | unscreened | screened |
|---|---:|---:|
| thin sheet | 11 | 36 |
| finite thickness | 107 | 659 |

These are Born values, and the thin-sheet row lies far outside the Born regime. For the unscreened sheet the exact two-dimensional Coulomb rate is the Born rate times $\tanh(\pi\eta)/(\pi\eta)$, with $\eta=m/(\bar\kappa k)$, and gives 50 instead of 11. For the screened sheet the phase shifts introduced below give about 330 for repulsive charges and 155 for attractive ones instead of 36. Set against the finite-thickness values 597 and 956 found below, thickness raises the screened mobility about twofold or sixfold, not eighteenfold. In every entry except 659 the wavenumber times the mean free path at $E=k_BT$ is also below one. The table shows the direction of each effect, not its size.

Q. You report $\varepsilon=1.5$, which changes $U^2$ by 2.2. Yet screening raises the finite-thickness mobility sixfold. Is something wrong?

A. No; one angle does not represent the integral. Since $1-\cos\theta=q^2/2k^2$, the unscreened integrand is proportional to $P^2$ and is largest at small $q$. The screened one is proportional to $q^2P^2/(\bar\kappa q+2\pi F\Pi)^2$ and vanishes there. Screening removes the part that thickness had left strongest.

The dielectric mismatch matters too. Setting $\kappa_{ox}=\kappa_s$ at fixed $b$ raises the mobility to 1246 cm$^2$/Vs, so here the mismatch as a whole, acting on both the charge's potential and the screening, nearly halves it.

Q. Bias instability moves charge into the oxide. Does a threshold shift tell me the mobility loss?

A. Not by itself. For added negative charge $\Delta N$ at depth $d$ in an oxide of thickness $t$, the gate must supply an extra field $4\pi\Delta N/\kappa_{ox}$ over the distance $t-d$ to keep $N_s$ fixed:

$$\Delta V_{th}=\frac{4\pi\,\Delta N\,(t-d)}{\kappa_{ox}} .$$

The scattering instead carries $e^{-2qd}$. For $t=50$ nm and $\Delta N=2\times10^{11}$ cm$^{-2}$, charge at the interface shifts the threshold by 0.464 V and lowers the mobility from 659 to $659\times3/3.2=618$ cm$^2$/Vs. The same charge 2 nm deep shifts it by 0.445 V but leaves 655 cm$^2$/Vs. In this model, at fixed $N_s$, nearly equal shifts go with very different mobility losses.

Q. Your scatterer is not weak. Why should I trust the Born approximation?

A. Only moderately, so I replace it by phase shifts $\delta_l$ for the same screened potential. In two dimensions the regular wave of angular momentum $l$ becomes $e^{i\delta_l}(\cos\delta_lJ_l-\sin\delta_lY_l)$. Subtracting the incident $J_l$ leaves $ie^{i\delta_l}\sin\delta_l$ times an outgoing Hankel function. Its large-distance form gives the scattered intensity per angle

$$\frac{2}{\pi k}\Big|\sum_{l=-\infty}^{\infty}e^{i\delta_l}\sin\delta_l\,e^{il\theta}\Big|^2 .$$

Weighting by $1-\cos\theta$ couples each $l$ to itself and its neighbour:

$$\sigma_{tr}=\frac4k\sum_l\left[\sin^2\delta_l-\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\right].$$

Because $\sin^2(a-b)=\sin^2a+\sin^2b-2\sin a\sin b\cos(a-b)$, this is $(2/k)\sum_l\sin^2(\delta_l-\delta_{l+1})$. The terms pair up since $\delta_{-l}=\delta_l$. Multiplying by $N$ and the speed $k/m$ gives

$$\frac1\tau=\frac{4N}{m}\sum_{l\ge0}\sin^2(\delta_l-\delta_{l+1}).$$

As a test, the potential was multiplied by $10^{-3}$ and the resulting rate divided by $10^{-6}$; the mobility then agreed with the Born value within 1%. At full strength it is 597 cm$^2$/Vs for repulsive charges and 956 for attractive ones. Relative to Born these are changes of $-9\%$ and $+45\%$. Linear screening is kept in both, and electrons bound to attractive charges are ignored. Linear screening is a real limit here. At the charge itself the screened potential, averaged over the subband, is about 82 meV, or $3.2\,k_BT$, and beside a repulsive charge linear response would remove about 1.4 times the electron density that is present. Phase shifts do not repair this, so all the screened mobilities here are estimates.

Q. And the smooth trial density, the round valleys, the single subband?

A. Each can be sized within the Born theory. Elliptical valleys, in both scattering and screening, give 679 cm$^2$/Vs. A self-consistent Hartree density gives 745.

An electron's own image has charge $S$ times its own, at distance $2z$. Half the interaction energy counts because the image is induced, giving $S/(4\kappa_sz)$. Adding this repulsion to the Hartree potential gives 802 cm$^2$/Vs, 22% above the trial-density result.

One feature is unexpected: the Hartree density lies closer on average, at 1.96 nm against 2.09 nm, yet has the higher mobility. The mean distance alone fixes neither $P(q)$ nor $F(q)$, and both depend on the shape of the density. I have not separated their effects.

The Hartree ground subband holds 98% of the electrons at 300 K and 93% at 450 K. That share does not size the error of keeping one subband, because fast electrons count heavily in the mobility: at 300 K about 31% of the 745 comes from electrons with enough energy to enter the second subband. Letting electrons scatter among the lowest four subbands, with screening still by the ground subband alone, lowers 745 to about 660 cm$^2$/Vs. At 450 K, with the densities and $b$ fixed, the one-subband Born mobility limited by the charges is 986 cm$^2$/Vs.

Q. Silicon-carbide transistors do not show 659 cm$^2$/Vs.

A. Field-effect mobilities on this crystal face are, roughly, tens of cm$^2$/Vs, far below this result. The 659 is one component. An interface of rms height 0.3 nm, with Gaussian height correlations of length 2 nm, in the mean field of 0.65 MV/cm, alone gives 1045. Acoustic phonons, with a deformation potential of 12 eV and an elastic constant of 600 GPa, give 1838. These are rough parameters. Adding all three rates at each energy gives 289 cm$^2$/Vs, still too high. Intervalley and polar-optical phonons are missing.

Real interfaces can also hold more charge, arranged with correlations, and they trap part of the gate-induced electrons. Trapping lowers a field-effect mobility even if the free electrons move no more slowly; I have not sized it.

Q. Then raise $N$ until the answer fits.

A. The theory does not support that. At fixed $N_s$ its mobility scales as $1/N$, so 50 cm$^2$/Vs would need $N\approx3\times10^{12}\times659/50\approx4\times10^{13}$ cm$^{-2}$. The wavenumber times the mean free path, 3.8 at $E=k_BT$, would fall to about 0.3. Divided by $2\pi$, these numbers give the mean free path in wavelengths: at this energy it is only 0.6 in the example and would fall to about a twentieth. The current is carried by faster electrons. Only 4% of the mobility comes from $E<k_BT$ and half comes from above about $3.3\,k_BT$, where the mean free path is about 10 wavelengths in the example but would fall to about 0.8. The charges would also lie only about 1.6 nm apart. Independent collisions would then lose their meaning for thermal electrons and become marginal even for those that carry the current.

Q. Does the oxide at least survive the assumed bias?

A. With the interface charge negative, its field is $4\pi(N_s+N_{dep}+N)/\kappa_{ox}$, or 3.7 MV/cm, below a rough breakdown field of 10 MV/cm. For a barrier $\Phi$, oxide mass $m_{ox}$ and force $F_{ox}$, the tunnelling exponent is

$$2\int_0^{\Phi/F_{ox}}\sqrt{2m_{ox}(\Phi-F_{ox}x)}\,dx=\frac{4\sqrt{2m_{ox}}\,\Phi^{3/2}}{3F_{ox}} .$$

With the rough values $\Phi=2.7$ eV and $m_{ox}=0.42$ it is 53 for an electron at the conduction-band edge and about 47 at the energy of the ground subband, so direct passage through this barrier is negligible for the mobility. That does not exclude slow capture by traps close to the interface, which lie a much shorter distance away. The remaining intermediate values are in the numerical output below.

## Computed results

```
permittivities SiC, SiO2, mean: 9.7, 3.9, 6.80
masses in-plane 1, 2, normal: 0.58, 0.31, 0.33 m_e; valleys 3, spins 2
in-plane density-of-states mass: 0.424 m_e
Ns, Ndep, N: 3.00e+12, 2.00e+12, 3.00e+12 cm^-2
temperature 300 K, kT 25.85 meV, oxide 50 nm
b: 1.432 1/nm
mean electron distance 3/b: 2.094 nm
Ns/D0 (degeneracy energy): 5.646 meV
Pi(0)/D0 at 300 K: 0.1962
zero-T sheet screening wavenumber 2 pi D0/kbar: 7.07 1/nm
300 K sheet screening wavenumber: 1.387 1/nm
k at E=kT: 0.5364 1/nm
q for 90-degree scattering at E=kT: 0.7586 1/nm
there P, Fb, F: 0.2794, 0.4753, 0.3565
there Pi/D0, dielectric function: 0.1498, 1.4980
there U bare, screened: 0.4901, 0.3272 eV nm2
scattering time at E=kT: 47.97 fs
k times mean free path at E=kT: 3.768
MOBILITY full Born formula, 300 K: 658.8 cm2/Vs
MOBILITY full Born formula, 300 K, atomic units: 1.549e+04 a.u.
mobility thin sheet, unscreened: 11.23 cm2/Vs
mobility finite thickness, unscreened: 107.3 cm2/Vs
mobility thin sheet, screened: 35.72 cm2/Vs
mobility full, oxide permittivity set to SiC: 1246 cm2/Vs
mobility, charges 1 nm deep: 2992 cm2/Vs
mobility, charges 2 nm deep: 8254 cm2/Vs
stress-added negative charge: 2e+11 cm^-2
stress interface: threshold shift 0.464 V, mobility 617.6 cm2/Vs
stress 2 nm deep: threshold shift 0.445 V, mobility 655.3 cm2/Vs
phase-shift mobility, repulsive charges: 596.7 cm2/Vs
phase-shift mobility, attractive charges: 955.9 cm2/Vs
Born mobility, anisotropic valleys: 679 cm2/Vs
Born mobility, Hartree profile: 745.2 cm2/Vs
Born mobility, Hartree profile with self-image: 802.4 cm2/Vs
mean distance Hartree, with self-image: 1.964, 2.023 nm
first subband spacing (Hartree): 109.1 meV
ground-subband share at 300 K, 450 K: 0.983, 0.931
Born mobility at 450 K: 986.4 cm2/Vs
roughness height, length: 0.3, 2.0 nm
phonon deformation potential 12.0 eV, elastic constant 600.0 GPa
mean normal field: 0.6529 MV/cm
roughness-limited mobility: 1045 cm2/Vs
acoustic-phonon-limited mobility: 1838 cm2/Vs
mobility with charges, roughness, acoustic phonons: 288.7 cm2/Vs
oxide field, negative interface charge: 3.712 MV/cm
tunnel barrier 2.7 eV, oxide mass 0.42 m_e, exponent 52.9
```
